# Quantum Capacitance of a Carbon Nanotube: Limit and First Correction: test program

```python
# Result under test: a carbon-nanotube subband with spin-valley degeneracy 4
# contributes a quantum capacitance per length C0 = 4 e^2/(pi hbar v) far above
# its edge; for a band E^2 = Delta^2 + (hbar v k)^2 at zero temperature it is
# C0*mu/sqrt(mu^2 - Delta^2).
# Symbols: v velocity, mu chemical potential from midgap, Delta subband edge,
# d tube diameter, R tube radius, t insulator thickness, kappa permittivity.
# Energies are in eV, lengths in nm, capacitances in aF/um.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, i0, k0

e = const.e
velocity = 8e5
hbar_v = const.hbar * velocity / e * 1e9          # eV nm
k_boltz = const.k / e                             # eV/K
to_af = e * 1e21      # (1/(eV nm)) -> aF/um, and (1/nm) -> aC/um
dos_limit = 4 / (np.pi * hbar_v)                  # 1/(eV nm)
c_limit = dos_limit * to_af

# Example parameters (rough typical values for a wrapped-gate nanotube device)
bond = 0.142
n_tube = 19
mu = 0.36
temp = 300.0
kappa = 16.0
thickness = 4.0
breakdown_rough = 4.0                             # MV/cm
barrier_rough = 1.5                               # eV
mass_rough = 0.2                                  # electron masses
hopping = 2 * hbar_v / (3 * bond)                 # gives the chosen velocity


def zigzag_diameter(n):
    return np.sqrt(3) * bond * n / np.pi


def subband_edges(n):
    first = 2 * hbar_v / (3 * zigzag_diameter(n))
    return first * np.array([1.0, 2.0, 4.0, 5.0])


def cq_cold(chem, edges):
    """Zero-temperature quantum capacitance from the closed form."""
    return sum(c_limit * chem / np.sqrt(chem**2 - g**2)
               for g in edges if chem > g)


p_grid = np.linspace(0, 3, 6001)                  # hbar v k in eV
p_weight = np.full(p_grid.size, p_grid[1])
p_weight[[0, -1]] *= 0.5


def net_density(chem, temperature, edges):
    """Electrons minus holes per nm."""
    kt = k_boltz * temperature
    total = 0.0
    for g in edges:
        energy = np.sqrt(p_grid**2 + g**2)
        total += np.sum(p_weight * (expit((chem - energy) / kt)
                                    - expit((-chem - energy) / kt)))
    return dos_limit * total


def cq_warm(chem, temperature, edges):
    """Thermally averaged quantum capacitance."""
    kt = k_boltz * temperature
    total = 0.0
    for g in edges:
        energy = np.sqrt(p_grid**2 + g**2)
        for sign in (1, -1):
            f = expit((sign * chem - energy) / kt)
            total += np.sum(p_weight * f * (1 - f)) / kt
    return c_limit * total


edges = subband_edges(n_tube)
diameter = zigzag_diameter(n_tube)
radius = diameter / 2
assert edges[0] < mu < edges[1]
cq_zero_t = cq_cold(mu, edges)
cq_300 = cq_warm(mu, temp, edges)

# Test 1: explicit count of running-wave states in a long box
box = 1e6
wave = 2 * np.pi * np.arange(-200000, 200001) / box
box_energy = np.sqrt(edges[0]**2 + (hbar_v * wave)**2)
window = 0.01
count = 4 * np.sum(np.abs(box_energy - mu) < window / 2)
cq_counted = count / (box * window) * to_af
assert abs(cq_counted / cq_zero_t - 1) < 2e-3     # finite window and box


# Test 2: atomistic tubes, one orbital per atom, nearest-neighbour hopping
def tube_levels(n, zigzag, num_k=300):
    a, b = np.sqrt(3) * bond, 3 * bond
    basis = np.array([[0, 0], [0, bond], [a / 2, 1.5 * bond],
                      [a / 2, 2.5 * bond]])
    step = np.array([a, 0]) if zigzag else np.array([0, b])
    atoms = np.concatenate([basis + i * step for i in range(n)])
    around, along = (atoms.T if zigzag else atoms.T[::-1])
    girth, period = (n * a, b) if zigzag else (n * b, a)
    d_around = around[None, :] - around[:, None]
    d_around -= girth * np.round(d_around / girth)
    k = (np.arange(num_k) + 0.5) * np.pi / (period * num_k)
    ham = np.zeros((num_k, len(atoms), len(atoms)), complex)
    for shift in (-1, 0, 1):
        d_along = along[None, :] + shift * period - along[:, None]
        rows, cols = np.where(np.abs(np.hypot(d_around, d_along) - bond) < 1e-4)
        ham[:, rows, cols] -= hopping * np.exp(
            1j * k[:, None] * d_along[rows, cols][None, :])
    return np.linalg.eigvalsh(ham), period


def cq_atomistic(tube, chem, temperature):
    levels, period = tube
    kt, h = k_boltz * temperature, 5e-4
    upper = expit((chem + h - levels) / kt)
    lower = expit((chem - h - levels) / kt)
    dn = 2 * np.mean(np.sum(upper - lower, axis=1)) / period   # 2 = spin
    return dn / (2 * h) * to_af


tube19 = tube_levels(19, True)
tube20 = tube_levels(20, True)
near_zero = tube19[0][0]
conduction = near_zero[near_zero > 0]
assert abs(conduction[1] - conduction[0]) < 1e-8  # valley pair
assert conduction[2] - conduction[1] > 0.1        # and no third partner
assert abs(conduction[0] / edges[0] - 1) < 0.05   # warping shifts the edges
assert abs(conduction[2] / edges[1] - 1) < 0.05
ratio19 = cq_atomistic(tube19, mu, 100) / cq_warm(mu, 100, edges)
ratio20 = cq_atomistic(tube20, mu, 100) / cq_warm(mu, 100, subband_edges(20))
assert abs(ratio19 - 1) < 0.08 and abs(ratio20 - 1) < 0.08
assert (ratio19 - 1) * (ratio20 - 1) < 0          # warping of opposite sign
assert abs((ratio19 + ratio20) / 2 - 1) < 0.015   # first order cancels
cq_atom_300 = cq_atomistic(tube19, mu, temp)
assert abs(cq_atom_300 / cq_300 - 1) < 0.12       # warping plus shifted edges

# Test 3: metallic armchair tube shows the plateau itself
tube_metal = tube_levels(10, False)
c_metal = [cq_atomistic(tube_metal, x, temp) for x in (0.1, 0.2, 0.3)]
assert max(abs(c / c_limit - 1) for c in c_metal) < 0.01

# Smallest values inside the one-subband window, for the hyperbolic bands of
# the formula; the atomistic bands of the semiconducting tube give other values
scan = np.linspace(edges[0], edges[1], 401)
warm_scan = np.array([cq_warm(x, temp, edges) for x in scan])
best = int(np.argmin(warm_scan))
assert 0 < best < 400
cold_floor = cq_cold(edges[1] * (1 - 1e-9), edges)
cold_scan = [cq_cold(x, edges) for x in scan[1:-1]]
assert min(cold_scan) > cold_floor > c_limit
triple = 3 * edges[0]
first_only = cq_cold(triple, edges[:1])
all_open = cq_cold(triple, edges)

# Coaxial insulator: formula against a finite-difference Laplace solution
outer = radius + thickness
c_ins = 2 * np.pi * const.epsilon_0 * kappa / np.log(outer / radius) * 1e12
r = np.linspace(radius, outer, 2001)
r_mid = (r[1:] + r[:-1]) / 2
bands = np.zeros((3, r.size - 2))
bands[0, 1:] = r_mid[1:-1]
bands[1] = -(r_mid[1:] + r_mid[:-1])
bands[2, :-1] = r_mid[1:-1]
rhs = np.zeros(r.size - 2)
rhs[-1] = -r_mid[-1]
potential = np.concatenate([[0], solve_banded((1, 1), bands, rhs), [1]])
field_energy = np.sum(r_mid * np.diff(potential)**2) / (r[1] - r[0])
c_laplace = 2 * np.pi * const.epsilon_0 * kappa * field_energy * 1e12
assert abs(c_laplace / c_ins - 1) < 1e-4

# Series law against a self-consistent gate sweep
density = net_density(mu, temp, edges)
charge = density * to_af                          # aC/um
v_ins = charge / c_ins
v_gate = mu + v_ins
c_gate = 1 / (1 / c_ins + 1 / cq_300)


def charge_at(voltage):
    chem = brentq(lambda x: x + net_density(x, temp, edges) * to_af / c_ins
                  - voltage, 0, 1, xtol=1e-13)
    return net_density(chem, temp, edges) * to_af


c_sweep = (charge_at(v_gate + 1e-3) - charge_at(v_gate - 1e-3)) / 2e-3
assert abs(c_sweep / c_gate - 1) < 1e-3

# Neglected effect: exchange among added electrons, gate-screened interaction
coulomb = e / (2 * np.pi * const.epsilon_0 * kappa) * 1e9   # eV nm


def interaction(q):
    q = max(abs(q), 1e-7)
    inner = i0(q * radius)
    return coulomb * inner * (k0(q * radius)
                              - k0(q * outer) * inner / i0(q * outer))


assert abs(to_af / interaction(0) / c_ins - 1) < 1e-5


def exchange_mu(k_f, gap):
    def integrand(k):
        p1, p2 = hbar_v * k_f, hbar_v * k
        overlap = 0.5 * (1 + (gap**2 + p1 * p2)
                         / np.sqrt((gap**2 + p1**2) * (gap**2 + p2**2)))
        return interaction(k_f - k) * overlap
    return -quad(integrand, -k_f, k_f, epsabs=1e-11, epsrel=1e-10,
                 limit=200)[0] / (2 * np.pi)


def exchange_slope(k_f, gap):
    h = 1e-3
    return ((exchange_mu(k_f + h, gap) - exchange_mu(k_f - h, gap))
            / (2 * h) * np.pi / 4)


k_fermi = np.sqrt(mu**2 - edges[0]**2) / hbar_v
heavy = exchange_slope(k_fermi, 1e4)              # overlap tends to one
assert abs(heavy / (-interaction(2 * k_fermi) / 4) - 1) < 1e-3
cq_exchange = to_af / (to_af / cq_zero_t + exchange_slope(k_fermi, edges[0]))

# Neglected effects: insulator field and tunnelling
field = v_ins / (radius * np.log(outer / radius)) * 10      # V/nm -> MV/cm
assert field < breakdown_rough


def decay(rad):
    height = barrier_rough - v_ins * np.log(rad / radius) / np.log(outer / radius)
    return np.sqrt(2 * mass_rough * const.m_e * height * e) / const.hbar * 1e-9


wkb_exponent = 2 * quad(decay, radius, outer)[0]

print(f"velocity = {velocity:.1e} m/s")
print(f"hbar*v = {hbar_v:.4f} eV nm")
print(f"limiting density of states = {dos_limit:.3f} /(eV nm)")
print(f"C0, limiting quantum capacitance = {c_limit:.1f} aF/um")
print(f"C0 in SI = {c_limit * 1e-12:.3e} F/m")
print(f"C-C bond length = {bond:.3f} nm")
print(f"hopping energy set by velocity = {hopping:.3f} eV")
print(f"(19,0) diameter = {diameter:.3f} nm")
print(f"first, second edge = {edges[0]:.3f}, {edges[1]:.3f} eV")
print(f"atomistic edges = {conduction[0]:.3f}, {conduction[2]:.3f} eV")
print(f"chemical potential = {mu:.2f} eV")
print(f"temperature = {temp:.0f} K; kT = {k_boltz * temp:.4f} eV")
print(f"C_q at mu, T=0 = {cq_zero_t:.1f} aF/um")
print(f"C_q at mu, T=0, counted states = {cq_counted:.1f} aF/um")
print(f"C_q at mu, 300 K = {cq_300:.1f} aF/um")
print(f"second and higher subbands' part, 300 K = "
      f"{cq_300 - cq_warm(mu, temp, edges[:1]):.1f} aF/um")
print(f"C_q atomistic (19,0), 300 K = {cq_atom_300:.1f} aF/um")
print(f"atomistic/formula at 100 K, (19,0) = {ratio19:.3f}")
print(f"atomistic/formula at 100 K, (20,0) = {ratio20:.3f}")
for x, c in zip((0.1, 0.2, 0.3), c_metal):
    print(f"armchair (10,10) C_q at {x:.1f} eV, 300 K = {c:.1f} aF/um")
print(f"T=0 floor in one-subband window = {cold_floor:.1f} aF/um")
print(f"T=0 floor / C0 = {cold_floor / c_limit:.4f}")
print(f"300 K minimum in window = {warm_scan[best]:.1f} aF/um")
print(f"300 K minimum lies at mu = {scan[best]:.3f} eV")
print(f"at mu = 3 first edges: first subband = {first_only:.1f} aF/um")
print(f"at mu = 3 first edges: all subbands = {all_open:.1f} aF/um")
print(f"insulator: kappa = {kappa:.0f}, thickness = {thickness:.1f} nm")
print(f"insulator capacitance = {c_ins:.1f} aF/um")
print(f"electron density at 300 K = {density:.3f} /nm")
print(f"charge at 300 K = {charge:.1f} aC/um")
print(f"voltage across insulator = {v_ins:.3f} V")
print(f"gate voltage from midgap alignment = {v_gate:.3f} V")
print(f"total gate capacitance, 300 K = {c_gate:.1f} aF/um")
print(f"gate capacitance from sweep = {c_sweep:.1f} aF/um")
print(f"total / insulator capacitance = {c_gate / c_ins:.3f}")
print(f"Fermi wavenumber, T=0 = {k_fermi:.3f} /nm")
print(f"C_q with exchange, T=0 = {cq_exchange:.1f} aF/um")
print(f"exchange change of C_q = {100 * (cq_exchange / cq_zero_t - 1):.1f} %")
print(f"insulator field at tube = {field:.2f} MV/cm")
print(f"rough breakdown field (input) = {breakdown_rough:.0f} MV/cm")
print(f"rough barrier (input) = {barrier_rough:.1f} eV")
print(f"rough tunnelling mass (input) = {mass_rough:.1f} m_e")
print(f"WKB exponent = {wkb_exponent:.1f}")
print(f"WKB transmission = {np.exp(-wkb_exponent):.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
velocity = 8.0e+05 m/s
hbar*v = 0.5266 eV nm
limiting density of states = 2.418 /(eV nm)
C0, limiting quantum capacitance = 387.4 aF/um
C0 in SI = 3.874e-10 F/m
C-C bond length = 0.142 nm
hopping energy set by velocity = 2.472 eV
(19,0) diameter = 1.487 nm
first, second edge = 0.236, 0.472 eV
atomistic edges = 0.232, 0.486 eV
chemical potential = 0.36 eV
temperature = 300 K; kT = 0.0259 eV
C_q at mu, T=0 = 513.0 aF/um
C_q at mu, T=0, counted states = 513.1 aF/um
C_q at mu, 300 K = 563.3 aF/um
second and higher subbands' part, 300 K = 27.3 aF/um
C_q atomistic (19,0), 300 K = 523.6 aF/um
atomistic/formula at 100 K, (19,0) = 0.946
atomistic/formula at 100 K, (20,0) = 1.062
armchair (10,10) C_q at 0.1 eV, 300 K = 387.7 aF/um
armchair (10,10) C_q at 0.2 eV, 300 K = 388.3 aF/um
armchair (10,10) C_q at 0.3 eV, 300 K = 389.4 aF/um
T=0 floor in one-subband window = 447.3 aF/um
T=0 floor / C0 = 1.1547
300 K minimum in window = 561.7 aF/um
300 K minimum lies at mu = 0.367 eV
at mu = 3 first edges: first subband = 410.9 aF/um
at mu = 3 first edges: all subbands = 930.7 aF/um
insulator: kappa = 16, thickness = 4.0 nm
insulator capacitance = 480.4 aF/um
electron density at 300 K = 0.652 /nm
charge at 300 K = 104.5 aC/um
voltage across insulator = 0.218 V
gate voltage from midgap alignment = 0.578 V
total gate capacitance, 300 K = 259.3 aF/um
gate capacitance from sweep = 259.3 aF/um
total / insulator capacitance = 0.540
Fermi wavenumber, T=0 = 0.516 /nm
C_q with exchange, T=0 = 547.1 aF/um
exchange change of C_q = 6.6 %
insulator field at tube = 1.58 MV/cm
rough breakdown field (input) = 4 MV/cm
rough barrier (input) = 1.5 eV
rough tunnelling mass (input) = 0.2 m_e
WKB exponent = 21.4
WKB transmission = 5.3e-10
ALL CHECKS PASSED
```
